# Linear tetrahedron weights and Blöchl's curvature correction for the band energy: a numerical check

```python
"""Linear tetrahedron weights and Bloechl's curvature correction.

Result under test: at fixed electron number the linear tetrahedron band energy
of a metal is, to leading order in h, too high by
    (1/2) * integral of delta(mu - eps) grad(eps).M.grad(eps),   M ~ h^2,
and the weight changes dw_i = D_T/40 * sum_j (e_j - e_i) remove this term
when the Fermi surface is curved. On flat sheets parallel to the mesh planes
a small part of order h^2 can remain.
For an insulator both the term and the correction vanish.

Symbols: eps band energy (eV), mu Fermi level (eV), h mesh step (1/a, a = 1),
e_i sorted corner energies of a tetrahedron, D_T its density of states at mu,
M mesh tensor built from tetrahedron edges, X a matrix element.
Zone integrals are averages over the Brillouin zone, for one spin.
"""
from itertools import combinations, permutations
import numpy as np
from numpy.polynomial.legendre import leggauss
from scipy.optimize import brentq

# Six tetrahedra of the unit cube, all sharing the (1,1,1) diagonal.
UNIT = np.eye(3, dtype=int)
TETS = np.array([[0 * UNIT[0], UNIT[i], UNIT[i] + UNIT[j], UNIT.sum(0)]
                 for i, j, k in permutations(range(3))])
HOPS = np.array([[1, 0, 0], [0, 1, 0], [0, 0, 1], [1, 1, 0]], float)
AMPS = np.array([1.0, 1.0, 1.0, 0.5])      # hopping energies, eV
MU_TRUE = -4.0                             # eV


def corner_weights(e, mu):
    """Integral of each barycentric coordinate over the occupied part."""
    w = np.zeros_like(e)
    w[mu >= e[:, 3]] = 0.25
    low = (e[:, 0] < mu) & (mu <= e[:, 1]) & (mu < e[:, 3])
    mid = (e[:, 1] < mu) & (mu <= e[:, 2]) & (mu < e[:, 3])
    high = (e[:, 2] < mu) & (mu < e[:, 3])
    a, b, c, d = e[low].T
    x = mu - a
    v = x**3 / (4 * (b - a) * (c - a) * (d - a))
    w[low] = np.stack([v * (4 - x / (b - a) - x / (c - a) - x / (d - a)),
                       v * x / (b - a), v * x / (c - a), v * x / (d - a)], 1)
    a, b, c, d = e[mid].T
    v1 = (mu - a)**2 / (4 * (d - a) * (c - a))
    v2 = (mu - a) * (mu - b) * (c - mu) / (4 * (d - a) * (c - b) * (c - a))
    v3 = (mu - b)**2 * (d - mu) / (4 * (d - b) * (c - b) * (d - a))
    s = v1 + v2 + v3
    w[mid] = np.stack([
        v1 + (v1 + v2) * (c - mu) / (c - a) + s * (d - mu) / (d - a),
        s + (v2 + v3) * (c - mu) / (c - b) + v3 * (d - mu) / (d - b),
        (v1 + v2) * (mu - a) / (c - a) + (v2 + v3) * (mu - b) / (c - b),
        s * (mu - a) / (d - a) + v3 * (mu - b) / (d - b)], 1)
    a, b, c, d = e[high].T
    y = d - mu
    v = y**3 / (4 * (d - a) * (d - b) * (d - c))
    w[high] = 0.25 - np.stack([
        v * y / (d - a), v * y / (d - b), v * y / (d - c),
        v * (4 - y / (d - a) - y / (d - b) - y / (d - c))], 1)
    return w


def tetra_dos(e, mu):
    """Density of states of each tetrahedron, normalised to one state."""
    g = np.zeros(len(e))
    low = (e[:, 0] < mu) & (mu <= e[:, 1]) & (mu < e[:, 3])
    mid = (e[:, 1] < mu) & (mu <= e[:, 2]) & (mu < e[:, 3])
    high = (e[:, 2] < mu) & (mu < e[:, 3])
    a, b, c, d = e[low].T
    g[low] = 3 * (mu - a)**2 / ((b - a) * (c - a) * (d - a))
    a, b, c, d = e[mid].T
    x = mu - b
    g[mid] = (3 * (b - a) + 6 * x - 3 * (c - a + d - b) * x**2
              / ((c - b) * (d - b))) / ((c - a) * (d - a))
    a, b, c, d = e[high].T
    g[high] = 3 * (d - mu)**2 / ((d - a) * (d - b) * (d - c))
    return g


def weight_changes(e, mu):
    return tetra_dos(e, mu)[:, None] / 40 * (e.sum(1, keepdims=True) - 4 * e)


def band(k, amps=AMPS):
    return -2 * np.cos(k @ HOPS.T) @ amps


def mesh(n, shift=0.0):
    x = 2 * np.pi * (np.arange(n) + shift) / n
    return np.stack(np.meshgrid(x, x, x, indexing="ij"), -1)


def gather(f):
    """Corner values of a periodic mesh function, one row per tetrahedron."""
    return np.concatenate([np.stack(
        [np.roll(f, tuple(-p for p in v), axis=(0, 1, 2)).ravel()
         for v in tet], 1) for tet in TETS])


def tetra_solve(eps, xval, electrons):
    e, x = gather(eps), gather(xval)
    order = np.argsort(e, axis=1)
    e = np.take_along_axis(e, order, 1)
    x = np.take_along_axis(x, order, 1)
    mu = brentq(lambda m: corner_weights(e, m).sum() / len(e) - electrons,
                e.min(), e.max(), xtol=1e-12)
    w, dw = corner_weights(e, mu), weight_changes(e, mu)
    assert abs(dw.sum()) / len(e) < 1e-12
    return (mu, (w * e).sum() / len(e), ((w + dw) * e).sum() / len(e),
            (w * x).sum() / len(e), ((w + dw) * x).sum() / len(e))


# ---- one tetrahedron: weights against direct integration ----
corners = np.array([[0.0, 1.0, 2.0, 4.0]])
grid = (np.arange(800) + 0.5) / 800
u, v = np.meshgrid(grid, grid, indexing="ij")
l2, l3 = u, (1 - u) * v
room = 1 - l2 - l3
worst_weight = 0.0
for level in (0.5, 1.5, 3.0):
    top = np.clip((level - l2 * 1.0 - l3 * 2.0) / 4.0, 0, room)
    direct = [np.mean(6 * (1 - u) * f) for f in
              (room * top - top**2 / 2, l2 * top, l3 * top, top**2 / 2)]
    diff = np.abs(corner_weights(corners, level)[0] - direct).max()
    worst_weight = max(worst_weight, diff)
    step = 1e-4
    slope = (corner_weights(corners, level + step).sum()
             - corner_weights(corners, level - step).sum()) / (2 * step)
    assert abs(slope - tetra_dos(corners, level)[0]) < 1e-6
assert worst_weight < 1e-5      # midpoint rule with kinks, 800 x 800 points

print("One tetrahedron, corner energies (eV):", corners[0])
for level in (0.5, 1.5, 3.0):
    print(f" mu = {level} eV: weights",
          np.round(corner_weights(corners, level)[0], 6),
          f"sum {corner_weights(corners, level).sum():.6f}")
print(f" D_T at 1.5 eV = {tetra_dos(corners, 1.5)[0]:.6f} 1/eV")
print(" weight changes at 1.5 eV:",
      np.round(weight_changes(corners, 1.5)[0], 6))
print(f" largest weight difference from direct integration {worst_weight:.1e}")

# ---- mean interpolation error of a quadratic function ----
rng = np.random.default_rng(3)
verts = rng.normal(size=(4, 3))
hess = rng.normal(size=(3, 3))
hess = hess + hess.T
gx, gw = leggauss(5)
gx, gw = (gx + 1) / 2, gw / 2
p, q, r = np.meshgrid(gx, gx, gx, indexing="ij")
jac = 6 * np.einsum("i,j,k->ijk", gw, gw, gw) * (1 - p)**2 * (1 - q)
bary = np.stack([p, (1 - p) * q, (1 - p) * (1 - q) * r], -1)
points = verts[0] + bary @ (verts[1:] - verts[0])
true_mean = np.sum(jac * 0.5 * np.einsum("...i,ij,...j", points, hess, points))
corner_mean = np.mean(0.5 * np.einsum("ai,ij,aj->a", verts, hess, verts))
edge_sum = sum((verts[a] - verts[b]) @ hess @ (verts[a] - verts[b])
               for a, b in combinations(range(4), 2))
assert abs(corner_mean - true_mean - edge_sum / 40) < 1e-11

# ---- mesh tensor in units of h^2 ----
M = sum(np.outer(t[a] - t[b], t[a] - t[b]) for t in TETS
        for a, b in combinations(range(4), 2)) / (20 * len(TETS))
assert np.allclose(M, (1 + np.eye(3)) / 12)
print(f"Mesh tensor: M_xx/h^2 = {M[0, 0]:.6f}, M_xy/h^2 = {M[0, 1]:.6f}")


def reference(n):
    """Radial quadrature inside the true Fermi surface, no tetrahedra."""
    z, wz = leggauss(n)
    phi = np.pi * (np.arange(2 * n) + 0.5) / n
    zz, pp = np.meshgrid(z, phi, indexing="ij")
    s = np.sqrt(1 - zz**2)
    dirs = np.stack([s * np.cos(pp), s * np.sin(pp), zz], -1).reshape(-1, 3)
    solid = np.repeat(wz, 2 * n) * np.pi / n / (2 * np.pi)**3
    lo, hi = np.zeros(len(dirs)), np.full(len(dirs), 2.6)
    assert np.all(band(dirs * hi[:, None]) > MU_TRUE)
    for _ in range(50):
        half = (lo + hi) / 2
        inside = band(dirs * half[:, None]) < MU_TRUE
        lo, hi = np.where(inside, half, lo), np.where(inside, hi, half)
    kf = (lo + hi) / 2
    x, wx = leggauss(24)
    rad = kf[:, None] * (x + 1) / 2
    vol = solid[:, None] * wx * kf[:, None] / 2 * rad**2
    k = dirs[:, None, :] * rad[..., None]
    stretch = AMPS * np.einsum("ai,ij,aj->a", HOPS, M, HOPS)
    surf_k = dirs * kf[:, None]
    grad = 2 * (np.sin(surf_k @ HOPS.T) * AMPS) @ HOPS
    surf = solid * kf**2 / np.abs(np.sum(grad * dirs, 1))
    curv = np.cos(surf_k @ HOPS.T) @ stretch       # half of M:Hessian
    xs = np.cos(surf_k[:, 0] + surf_k[:, 1])
    dos = surf.sum()
    x_mean = (surf * xs).sum() / dos
    return np.array([
        vol.sum(), (vol * band(k)).sum(),
        (vol * np.cos(k[..., 0] + k[..., 1])).sum(), dos,
        (vol * (np.cos(k @ HOPS.T) @ stretch)).sum(),
        0.5 * (surf * np.einsum("ai,ij,aj->a", grad, M, grad)).sum(),
        (surf * curv).sum() / dos,
        -(surf * (xs - x_mean) * curv).sum()])


ref = reference(60)
assert np.abs(ref - reference(44)).max() < 1e-7
N, E, XI, DOS, c_vol, c_surf, c_mu, c_x = ref
assert abs(c_vol - c_surf) < 1e-7          # divergence theorem
assert c_surf > 0
print(f"Metal: t = {AMPS[0]} eV, t' = {AMPS[3]} eV, true mu = {MU_TRUE} eV")
print(f" electrons per spin N = {N:.8f}")
print(f" true band energy = {E:.8f} eV")
print(f" density of states at mu = {DOS:.6f} 1/eV")
print(f" error coefficient, volume form  = {c_vol:.8f} eV (times h^2)")
print(f" error coefficient, surface form = {c_surf:.8f} eV (times h^2)")

print("Mesh n, h (1/a), linear error (meV), corrected error (meV),")
print("  linear error/(coefficient h^2), corrected/linear:")
for n in (8, 16, 24, 32, 48):
    k = mesh(n)
    h = 2 * np.pi / n
    mu, e_lin, e_cor, x_lin, x_cor = tetra_solve(
        band(k), np.cos(k[..., 0] + k[..., 1]), N)
    err_lin, err_cor = e_lin - E, e_cor - E
    print(f" {n:3d} {h:.5f} {1e3 * err_lin:10.5f} {1e3 * err_cor:10.5f}"
          f" {err_lin / (c_surf * h**2):8.5f} {err_cor / err_lin:9.5f}")
    # the surviving fraction must die out with the mesh step
    assert abs(err_cor / err_lin) < 2 * h**2
assert abs(err_lin / (c_surf * h**2) - 1) < 0.03

# What the correction does not repair, on the finest mesh. The tolerance
# allows for the part that oscillates as the surface moves through the mesh.
assert abs((mu - MU_TRUE) / (c_mu * h**2) - 1) < 0.10
assert abs((x_cor - XI) / (c_x * h**2) - 1) < 0.10
print(f"Finest mesh: Fermi level shift {1e3 * (mu - MU_TRUE):.4f} meV,"
      f" predicted {1e3 * c_mu * h**2:.4f} meV")
print(f" X = cos(kx+ky): true integral {XI:.8f}")
print(f" X error: linear {x_lin - XI:.4e}, corrected {x_cor - XI:.4e},"
      f" predicted remainder {c_x * h**2:.4e}")

# ---- flat Fermi sheets cutting the mesh cells at mid-height ----
print("Flat sheets, N = 0.25: n, linear error (meV), corrected/linear")
flat_exact = -2 * np.sin(np.pi / 4) / np.pi
for n in (12, 20, 36):
    flat = band(mesh(n), np.array([1.0, 0, 0, 0]))
    _, e_lin, e_cor, _, _ = tetra_solve(flat, flat, 0.25)
    flat_ratio = (e_cor - flat_exact) / (e_lin - flat_exact)
    print(f" {n:3d} {1e3 * (e_lin - flat_exact):10.5f} {flat_ratio:9.5f}")
share_middle = 0.5                          # area share at mid-height
own = share_middle * 4 / 20 + (1 - share_middle) * 3 / 20
flat_predicted = 1 - own / M[0, 0]
assert abs(flat_ratio - flat_predicted) < 0.01
print(f" predicted limit of corrected/linear = {flat_predicted:.5f}")

# ---- insulator: filled lower band of a gapped pair ----
gap_half = 3.0
ins_ref = -np.sqrt(gap_half**2 + band(mesh(40, 0.5))**2).mean()
print(f"Insulator: Delta = {gap_half} eV, band energy = {ins_ref:.8f} eV")
ins_err = []
for n in (4, 8, 16):
    e = np.sort(gather(-np.sqrt(gap_half**2 + band(mesh(n))**2)), axis=1)
    w, dw = corner_weights(e, 0.0), weight_changes(e, 0.0)
    assert np.all(w == 0.25) and np.all(dw == 0)
    ins_err.append((w * e).sum() / len(e) - ins_ref)
    print(f" n = {n:2d}: error {ins_err[-1]:.3e} eV,"
          f" largest weight change {np.abs(dw).max():.1f}")
assert abs(ins_err[2]) < 1e-5
assert abs(ins_err[2]) < abs(ins_err[1]) / 100   # faster than sixth order

print("every check passed")
```

Output:

```
One tetrahedron, corner energies (eV): [0. 1. 2. 4.]
 mu = 0.5 eV: weights [0.012207 0.001953 0.000977 0.000488] sum 0.015625
 mu = 1.5 eV: weights [0.150228 0.118273 0.073893 0.037815] sum 0.380208
 mu = 3.0 eV: weights [0.247396 0.246528 0.244792 0.219618] sum 0.958333
 D_T at 1.5 eV = 0.593750 1/eV
 weight changes at 1.5 eV: [ 0.103906  0.044531 -0.014844 -0.133594]
 largest weight difference from direct integration 2.7e-07
Mesh tensor: M_xx/h^2 = 0.166667, M_xy/h^2 = 0.083333
Metal: t = 1.0 eV, t' = 0.5 eV, true mu = -4.0 eV
 electrons per spin N = 0.07881889
 true band energy = -0.40298792 eV
 density of states at mu = 0.047367 1/eV
 error coefficient, volume form  = 0.04267735 eV (times h^2)
 error coefficient, surface form = 0.04267735 eV (times h^2)
Mesh n, h (1/a), linear error (meV), corrected error (meV),
  linear error/(coefficient h^2), corrected/linear:
   8 0.78540   25.35207   -0.28950  0.96302  -0.01142
  16 0.39270    6.51764    0.02054  0.99031   0.00315
  24 0.26180    2.91113    0.00661  0.99524   0.00227
  32 0.19635    1.64097   -0.00706  0.99734  -0.00430
  48 0.13090    0.73034   -0.00139  0.99874  -0.00190
Finest mesh: Fermi level shift 7.1923 meV, predicted 7.1910 meV
 X = cos(kx+ky): true integral 0.05457011
 X error: linear -2.5619e-04, corrected -2.2728e-05, predicted remainder -2.3017e-05
Flat sheets, N = 0.25: n, linear error (meV), corrected/linear
  12   10.06742  -0.06043
  20    3.67425  -0.05370
  36    1.14003  -0.05114
 predicted limit of corrected/linear = -0.05000
Insulator: Delta = 3.0 eV, band energy = -3.83201954 eV
 n =  4: error 2.887e-03 eV, largest weight change 0.0
 n =  8: error 6.278e-06 eV, largest weight change 0.0
 n = 16: error -4.166e-10 eV, largest weight change 0.0
every check passed
```
